# Is tunnelling decay always slowest at zero transverse momentum?

**The argument under review**

The manuscript proposes a crystalline barrier for a magnetic tunnel junction and computes its spin filtering from the states at zero transverse momentum alone. The justification reads:

> An electron of energy \(E\) in a barrier of height \(V\) obeys \(E=V+\hbar^2(k^2+k_z^2)/2m\), where \(k\) is the conserved transverse wavevector. Setting \(k_z=i\kappa\) gives \(\kappa^2=\kappa_0^2+k^2\), with \(\kappa_0^2=2m(V-E)/\hbar^2\). Decay is therefore slowest at \(k=0\), and in a thick barrier only the electrode states at \(k=0\) matter.

The algebra is right for the barrier it describes. The physical input is that transverse motion costs energy, so that a larger \(k\) leaves the electron further below the band edge. In a crystal, the band edge at fixed \(\mathbf k\) may move either way as \(\mathbf k\) leaves the zone centre, and the valence band affects the decay too. The question for the authors is whether a periodic barrier can decay most slowly somewhere else, and what decides the place.

**A barrier that can be solved**

Take a tetragonal crystal of alternating A and B layers, with one orbital per site, layer spacing \(d\) and a square in-plane lattice of period \(a\). Each site couples to the sites directly above and below it with amplitude \(t>0\). In the plane, A sites have energy \(G_0/2\) and nearest-neighbour hopping \(\alpha/2\); B sites have energy \(-G_0/2\) and hopping \(-\beta/2\). Energies are measured from the middle of the mean gap \(G_0\).

For amplitudes proportional to \(e^{i\mathbf k\cdot\mathbf R}\) in the plane, the four neighbours contribute the hopping times \(2\cos k_xa+2\cos k_ya\). Each \(\mathbf k\) is then a separate chain along \(z\) with levels

\[
e_A=\frac{G_0}{2}+\alpha S,\qquad e_B=-\frac{G_0}{2}-\beta S,\qquad S=\cos k_xa+\cos k_ya .
\]

The sum \(S\) runs from \(2\) at \(\Gamma=(0,0)\), through \(0\) at \(X=(\pi/a,0)\), to \(-2\) at the corner \(M=(\pi/a,\pi/a)\).

Let the amplitudes along the chain be \(A e^{ik_zz}\) and \(B e^{ik_zz}\) on the two kinds of layer. Each layer has two neighbours of the other kind, at distances \(\pm d\), so

\[
(E-e_A)A=2t\cos(k_zd)\,B,\qquad (E-e_B)B=2t\cos(k_zd)\,A .
\]

Multiplying the equations and cancelling \(AB\) gives

\[
(E-e_A)(E-e_B)=4t^2\cos^2(k_zd).
\]

Solving this quadratic for real \(k_z\),

\[
E=\frac{e_A+e_B}{2}\pm\sqrt{\left(\frac{e_A-e_B}{2}\right)^2+4t^2\cos^2(k_zd)} .
\]

The two bands are closest where the cosine vanishes, so the local gap at fixed \(\mathbf k\) is \(G(\mathbf k)=e_A-e_B=G_0+(\alpha+\beta)S\). It is smallest at \(M\) whenever \(\alpha+\beta>0\).

**Decay inside the gap**

For \(e_B<E<e_A\) the left side of the band equation is negative, so \(\cos(k_zd)\) must be imaginary. This requires \(k_zd=\pi/2+i\kappa d\), up to a multiple of \(\pi\) and the sign of \(\kappa\). Since \(\cos(\pi/2+iy)=-\sin(iy)=-i\sinh y\), the squared cosine is \(-\sinh^2(\kappa d)\), and

\[
\sinh^2(\kappa d)=\frac{(e_A-E)(E-e_B)}{4t^2}.
\]

The wavefunction decays as \(e^{-\kappa z}\), and the transmission through \(N\) layers of total thickness \(L=Nd\) mainly as \(e^{-2\kappa L}\).

Now choose \(\alpha=\beta=g/2\) with \(g>0\). Then \(e_A=G/2\), \(e_B=-G/2\) and \(G=G_0+gS\). The numerator becomes

\[
\left(\frac G2-E\right)\left(E+\frac G2\right)=\frac{G^2}{4}-E^2 .
\]

At fixed \(E\) this grows with \(G\). The slowest decay is therefore at \(M\) for every energy in the global gap, \(|E|<G_0/2-g\), which exists if \(G_0>2g\). This is a counterexample to the manuscript's claim.

For numbers, take \(G_0=5\) eV, \(g=1\) eV, \(t=1\) eV, \(a=0.39\) nm and \(d=0.195\) nm. The local gaps at \(\Gamma\), \(X\) and \(M\) are 7, 5 and 3 eV. At \(E=0\) the decay law reduces to \(\sinh(\kappa d)=G/4t\), so at \(M\)

\[
\kappa_Md=\ln\!\left(0.75+\sqrt{1+0.75^2}\right)=\ln 2=0.693,\qquad \kappa_M=3.55\ \text{nm}^{-1}.
\]

At \(\Gamma\), \(\sinh(\kappa d)=1.75\) gives \(\kappa_\Gamma=6.80\) nm\(^{-1}\); at \(X\) the value is 5.37 nm\(^{-1}\).

**What happens to the parabola**

Near \(\Gamma\), \(S\simeq2-a^2k^2/2\), so the gap changes by \(\delta G=-ga^2k^2/2\). Differentiating \(\sinh(\kappa d)=G/4t\) gives \(d\cosh(\kappa d)\,\delta\kappa=\delta G/4t\), hence

\[
\kappa\simeq\kappa_\Gamma-\frac{g a^2k^2}{8td\cosh(\kappa_\Gamma d)} .
\]

The quadratic coefficient is \(-0.048\) nm: decay becomes slower as \(k\) grows, opposite to the manuscript's parabola. With \(\mathbf q\) measured from \(M\), \(S\simeq-2+a^2q^2/2\), and the same steps give a plus sign with \(\kappa_M\) in place of \(\kappa_\Gamma\). The coefficient there is \(+0.078\) nm. The familiar picture of a minimum with parabolic sides survives, but it is centred on \(M\).

Moving the parabola to \(M\) does not make a one-band formula accurate at midgap. With \(\delta=G_M/2=1.5\) eV and \(k_zd=\pi/2+pd\), the upper band at \(M\) is \(\sqrt{\delta^2+4t^2\sin^2(pd)}\simeq\delta+2t^2d^2p^2/\delta\), which corresponds to a mass of 0.75 \(m_0\) along \(z\). Continuing this parabola down to \(E=0\) requires \(2t^2d^2\kappa^2/\delta=\delta\), or \(\kappa d=\delta/(\sqrt2\,t)\). This gives 5.44 nm\(^{-1}\), 53% above the two-band value. Most of the excess comes from the missing valence band, which bends the decay curve back towards zero. Keeping both bands but replacing \(\sin(pd)\) by \(pd\) gives \(\kappa d=\delta/2t=0.75\), or 3.85 nm\(^{-1}\). The remaining step to 3.55 nm\(^{-1}\) comes from the lattice, where \(\sinh(\kappa d)\) replaces \(\kappa d\).

**How much current flows at the corner**

To obtain a transmission, attach electrodes that give each end layer a self-energy \(-i\gamma/2\), with \(\gamma=1\) eV at every \(\mathbf k\). Then \(T=\gamma^2|\mathcal G_{1N}|^2\), where \(\mathcal G_{1N}\) is the Green function between the end layers. Holding \(\gamma\) fixed over the zone isolates the effect of the barrier. For eight layers, \(L=1.56\) nm, and at \(E=0\)

\[
T_\Gamma=6.8\times10^{-10},\qquad T_X=6.2\times10^{-8},\qquad T_M=2.1\times10^{-5}.
\]

The ratio \(T_M/T_\Gamma\) is \(3.1\times10^4\). The exponentials alone give \(e^{2(\kappa_\Gamma-\kappa_M)L}=2.5\times10^4\); the rest is the \(\mathbf k\)-dependence of the prefactor.

In a thick barrier the current is concentrated around \(M\). Inserting the expansion of \(\kappa\) into \(e^{-2\kappa Nd}\), and treating the prefactor as constant across the spot,

\[
T(\mathbf q)\simeq T_M\exp\!\left[-\frac{gN a^2q^2}{4t\cosh(\kappa_Md)}\right].
\]

The zone has area \(4\pi^2/a^2\), and \(\int e^{-cq^2}d^2q=\pi/c\). The zone average is therefore

\[
\frac{\langle T\rangle}{T_M}\simeq\frac{a^2}{4\pi^2}\,\frac{4\pi t\cosh(\kappa_Md)}{gNa^2}=\frac{t\cosh(\kappa_Md)}{\pi gN}.
\]

Since \(\cosh(\ln2)=1.25\), eight layers give \(1.25/8\pi=0.050\). Direct summation over the zone gives 0.056, so the estimate is 11% below it. At 64 layers the difference is about 1%, as expected of a thick-barrier form.

**A smallest gap is not a sufficient condition**

The authors should not replace "look at \(k=0\)" by "look where the local gap is smallest". The decay law contains the distances from \(E\) to both levels, and their product need not follow their sum. For general \(\alpha\) and \(\beta\), write

\[
P(S)=\left(\frac{G_0}{2}-E+\alpha S\right)\left(\frac{G_0}{2}+E+\beta S\right).
\]

The constant and quadratic terms are equal at \(S=2\) and \(S=-2\), so only the linear term distinguishes \(\Gamma\) from \(M\):

\[
P(2)-P(-2)=4\left[\alpha\left(\frac{G_0}{2}+E\right)+\beta\left(\frac{G_0}{2}-E\right)\right].
\]

At fixed \(t\), \(M\) decays more slowly than \(\Gamma\) if the bracket is positive. When \(\alpha<0<\beta\), the coefficient \(\alpha\beta\) of \(S^2\) is negative. \(P\) is then concave, and its minimum over the zone lies at \(\Gamma\) or \(M\). Setting the bracket to zero gives the energy at which they exchange roles:

\[
E^*=\frac{G_0}{2}\,\frac{\alpha+\beta}{\beta-\alpha}.
\]

Below \(E^*\) the slowest decay is at \(M\), above it at \(\Gamma\).

With \(\alpha=-0.25\) eV and \(\beta=1.25\) eV, the local gap is the same function as before, since \(\alpha+\beta=1\) eV. The conduction minimum is now at \(\Gamma\), at 2 eV, and the valence maximum at \(M\), at 0 eV. The exchange occurs at \(E^*=2.5\times1/1.5=1.67\) eV, inside the global gap. Close to the conduction edge \(\Gamma\) must win, because \(e_A-E\) tends to zero there while both factors at \(M\) stay finite.

**Longer hops can move the minimum**

The interlayer coupling may also depend on \(\mathbf k\). Return to \(\alpha=\beta=g/2\) and \(E=0\), and let \(t_1\) couple each site to the four sites of an adjacent layer that are displaced by one in-plane period. The coupling becomes \(t+2t_1S\), taken positive throughout the zone, and

\[
\sinh(\kappa d)=\frac{G_0+gS}{4(t+2t_1S)} .
\]

The derivative with respect to \(S\) has the sign of

\[
g(t+2t_1S)-2t_1(G_0+gS)=gt-2t_1G_0 ,
\]

which does not depend on \(S\). The minimum stays at \(M\) if \(t_1<gt/2G_0=0.10\) eV and moves to \(\Gamma\) above that. The diagonal bond is \(\sqrt5\) times longer than the vertical one. If the coupling is assumed to fall as distance to the power \(-7/2\), as in a simple model of a p–d pair, this gives \(t_1\approx0.06\) eV when angular factors are ignored. With this positive value the corner survives with a smaller lead: \(\kappa\) is 5.87 nm\(^{-1}\) at \(\Gamma\) and 4.47 nm\(^{-1}\) at \(M\). The angular factors can reverse the sign. For a \(p_z\)–\(d_{3z^2-r^2}\) pair with \(V_{pd\pi}/V_{pd\sigma}\approx-0.46\) the factor is about \(-0.4\), so \(t_1\approx-0.02\) eV and the lead of the corner grows.

Second-neighbour hops in the plane, \(\tau'\) on A and \(-\tau'\) on B, add \(8\tau'\cos k_xa\cos k_ya\) to the gap. Without \(t_1\), this gives \(G_M=G_0-2g+8\tau'\) and \(G_X=G_0-8\tau'\), so \(M\) stays below \(X\) if \(\tau'<g/8=0.125\) eV. The nearest-neighbour hops have magnitude \(g/4=0.25\) eV, and the second neighbours are \(\sqrt2\) times farther away. Assumed distance scaling with powers \(-5\) for a d-like A orbital and \(-2\) for a p-like B orbital then suggests magnitudes of 0.044 and 0.125 eV.

With both kinds of extra hop present, all with the unfavourable sign, \(\kappa\) at \(\Gamma\), \(X\) and \(M\) is 6.26, 4.80 and 5.22 nm\(^{-1}\). The minimum on the sampled zone has moved from \(M\) to \(X\). For these estimates the slowest decay is still on the zone boundary, but its place at the corner depends on the sign and size of the longer hops. With \(t_1\approx-0.02\) eV and the same second-neighbour hops it stays at \(M\), with 3.92 nm\(^{-1}\) against 4.80 nm\(^{-1}\) at \(X\).

**Consequences for the spin filter**

Slow decay is useful only if the electrodes have states at that \(\mathbf k\) which couple to the barrier orbitals. Suppose one spin has states only within \(0.3\pi/a\) of \(\Gamma\), and the other only within the same distance of \(M\), with equal coupling \(\gamma\). In the nearest-neighbour barrier at \(E=0\), the mean transmissions of the two pockets are \(1.1\times10^{-9}\) and \(1.1\times10^{-5}\). The polarization \((T_\Gamma-T_M)/(T_\Gamma+T_M)\), formed from these pocket means, is \(-0.9998\).

Reversing the sign of \(g\) gives \(+0.9998\). A shift of \(\mathbf k\) by \((\pi/a,\pi/a)\) changes \(S\) into \(-S\), so it exchanges the two pockets. The same electrodes thus deliver opposite spins through two barriers that differ only in the sign of their in-plane dispersion. A calculation restricted to \(k=0\) would miss the dominant spin channel in the first barrier. If neither spin had states near \(M\), however, the corner would carry no coherent current, however slow its decay.

**Comparison with a real barrier**

The lattice period and the 3 eV global gap are in the rough range of a perovskite oxide such as SrTiO\(_3\), but the symmetric band pattern is a construction. SrTiO\(_3\) has its conduction minimum at \(\Gamma\) and its valence maximum at the corner of the bulk zone, which projects onto \(M\). That has the signs \(\alpha<0<\beta\), where the Fermi level decides, but not the sizes used above. Its conduction edge rises from \(\Gamma\) to \(M\) by more than its valence edge does, which corresponds to \(\alpha+\beta<0\). The global gap is centred at \(\alpha+\beta\), and it exists only if \(G_0>2(\beta-\alpha)\). So \(E^*\) then lies in the lower half of the gap, and \(\Gamma\) wins over the larger part of it. The model does not show corner-dominated tunnelling in this oxide, and its several d and p bands are not represented here.

Real interfaces also break the conservation of \(\mathbf k\). If roughness transferred a fraction \(10^{-4}\) of the electrons from the \(\Gamma\) pocket to \(M\), and the far electrode accepted them, this path would carry about \(10^{-4}\times1.1\times10^{-5}=1.1\times10^{-9}\), as much as the direct path. The current of that spin would double.

Bias and temperature matter less in this example. A bias of 0.3 V, dropped linearly, is a high field of 1.9 MV/cm. The eight-layer stack begins with an A layer and ends with a B layer, so the effect depends on polarity. With the A end raised in energy, the bias multiplies the transmission at \(E=0\) by 0.86 at \(M\) and by 0.93 at \(\Gamma\). Thermal smearing at 300 K raises \(T_M\) by 0.5%, and the Boltzmann factor for passing over the 1.5 eV edge is \(6\times10^{-26}\). Thickness matters more: at \(E=0\), one extra layer reduces transmission to 0.25 of its value at \(M\) and to 0.07 at \(\Gamma\), the exponential factors. Away from midgap the change of termination also counts, and at \(E=0.5\) eV the factor at \(M\) alternates between 0.49 and 0.15. Image forces, self-consistent charge and dielectric breakdown are not included.

**Requested revision**

The authors should compute \(\kappa(\mathbf k,E)\) over the whole transverse zone at the actual Fermi level and combine it with the electrode states of each spin. Restricting the calculation to \(k=0\) is justified if the minimum is found there, both electrodes have coupled states there for each spin, the barrier is thick enough for the spot to be narrow and the coupling to vary little across it, and every other part of the zone carries negligible current. The last condition is a separate one, since a second valley of nearly equal \(\kappa\) or an interface resonance can compete. With \(\alpha=-0.25\) eV, \(\beta=1.25\) eV and \(E=1.70\) eV the minimum is at \(\Gamma\), yet the half of the zone nearer \(M\) still carries 28% of the current at 32 layers. A spin without coupled states at \(k=0\) can still tunnel at other \(\mathbf k\), and the restricted calculation would miss its current. The main values used in this report are collected in the numerical output below.

## Calculated quantities

```
Mean gap G0 = 5.00 eV, gap slope g = 1.00 eV, t = 1.00 eV
In-plane period a = 0.390 nm, layer spacing d = 0.195 nm
Layers N = 8, thickness L = 1.56 nm, end broadening = 1.00 eV
Local gap at Gamma, X, M = 7.00, 5.00, 3.00 eV
kappa at Gamma, X, M = 6.799, 5.372, 3.555 1/nm
kappa*d at Gamma, X, M = 1.3259, 1.0476, 0.6931
Curvature of kappa at Gamma, M = -0.0484, 0.0780 nm
Transmission at Gamma, X, M = 6.772e-10, 6.238e-08, 2.112e-05
Transmission ratio M/Gamma = 3.118e+04
exp(2(kappaG-kappaM)L) = 2.493e+04
Zone-averaged transmission, N = 8: 1.178e-06
Average/T(M), N = 8: computed 0.0558, thick form 0.0497
Average/T(M), N = 64: computed 0.00628, thick form 0.00622
Mass at M edge: along z 0.752 m0, in plane 1.002 m0
One-band parabolic kappa at M = 5.439 1/nm
Unequal bands: alpha = -0.25 eV, beta = 1.25 eV
  global gap from 0.00 to 2.00 eV
  slowest point jumps from M to Gamma at E = 1.667 eV
Pocket radius = 2.417 1/nm
Pocket transmission: Gamma 1.082e-09, M 1.135e-05
Polarization (Gamma-M)/(Gamma+M) = -0.9998; with g reversed 0.9998
Diagonal hop t1: estimate 0.0598 eV, limit 0.1000 eV
  kappa with t1 at Gamma, X, M = 5.872, 5.372, 4.468 1/nm
Second-neighbour hops: A 0.0442, B 0.1250 eV
  limit for equal hops = 0.1250 eV
  kappa with all extra hops, Gamma, X, M = 6.260, 4.797, 5.222 1/nm
  slowest point then at (kx,ky) = (0.00, 1.00) pi/a
Bias 0.30 V: field = 1.92 MV/cm
  T(biased)/T(unbiased): M 0.8605, Gamma 0.9255
Temperature 300 K: kT = 0.0259 eV
  thermal average of T(M) / T(M) = 1.0047
  barrier edge above E = 1.50 eV, Boltzmann factor = 6.33e-26
One extra layer multiplies T by exp(-2 kappa d): M 0.2500, Gamma 0.0705
```
